# Maximally localized valence functions of sp3 silicon and GaAs models

## Question

I am trying to Wannierize the four valence bands of a nearest-neighbour sp3 model, first with two equal atoms (silicon) and then with an anion and a cation (GaAs). The exercise says that silicon gives "bond-centred functions with zero diagonal spread" and that in GaAs "the centres are displaced toward the anion".

I am stuck on three points. My silicon functions have a spread that is plainly not zero, so what vanishes? In GaAs the four centres add up to zero relative to the anion whatever on-site energies I use, so where is the displacement? And how do I know that bond functions are the right answer, when one s-like and three p-like functions on the anion span the same bands?

## Answer

"Diagonal spread" names one of three parts of the total spread, and that part alone vanishes. The displacement sits in the individual centres, which require a choice of gauge, and minimizing the spread makes that choice.

### The model

Lengths are in bond lengths $d$. Put the anion at the origin, with cations at the unit vectors $\mathbf d_0=(1,1,1)/\sqrt3$, $\mathbf d_1=(1,-1,-1)/\sqrt3$ and cyclic permutations of $\mathbf d_1$. The cation at $\mathbf d_n$ lies in cell $\mathbf R_n=\mathbf d_n-\mathbf d_0$. With Bloch sums $|\mathbf k j\rangle=\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}|\mathbf Rj\rangle$, the anion-cation block is $\sum_n e^{i\mathbf k\cdot\mathbf R_n}T_n$, where

$$T_n^{ss}=V_{ss},\quad T_n^{s,i}=V_{sp}d_{n,i}=-T_n^{i,s},\quad T_n^{ij}=(V_{pp\sigma}-V_{pp\pi})d_{n,i}d_{n,j}+V_{pp\pi}\delta_{ij}.$$

I use round values, not fitted to either crystal: $E_s=-7$, $E_p=0$, $V_{ss}=-2$, $V_{sp}=2.5$, $V_{pp\sigma}=4$, $V_{pp\pi}=-1$ eV. All anion levels are lowered by $\Delta$ and all cation levels raised by $\Delta$; $\Delta=0$ is the silicon case and $\Delta=2$ eV the GaAs case. Spin-orbit coupling is absent and spin is not counted.

A tight-binding Hamiltonian does not fix the position operator. I take it diagonal, $\mathbf x=\sum|\mathbf Rj\rangle(\mathbf R+\boldsymbol\tau_j)\langle\mathbf Rj|$, with each orbital at its atom.

### One isolated bond

The hybrids pointing at each other along bond $n$ are

$$h_A=\tfrac12(s+\sqrt3\,\mathbf p\cdot\mathbf d_n),\qquad h_C=\tfrac12(s-\sqrt3\,\mathbf p\cdot\mathbf d_n).$$

Inserting $T_n$, and using $T^{\sigma s}=-V_{sp}$ in the third term,

$$V_2\equiv-\langle h_A|T_n|h_C\rangle=-\tfrac14\left(V_{ss}-\sqrt3V_{sp}-\sqrt3V_{sp}-3V_{pp\sigma}\right)=\tfrac14(2+8.66+12)=5.67\text{ eV}.$$

Ignore all other couplings for now. A state $\cos\theta\,h_A+\sin\theta\,h_C$ has energy $\bar E-\Delta\cos2\theta-V_2\sin2\theta$, with $\bar E=(E_s+3E_p)/4$. It is lowest when $(\cos2\theta,\sin2\theta)$ is parallel to $(\Delta,V_2)$, so

$$\cos2\theta=\alpha=\frac{\Delta}{\sqrt{V_2^2+\Delta^2}},\qquad P_A=\cos^2\theta=\frac{1+\alpha}2,\qquad P_C=\frac{1-\alpha}2 .$$

The centre is at $P_C\mathbf d_n$, a distance $\alpha/2$ from the midpoint toward the anion. The spread is $P_C-P_C^2=(1-\alpha^2)/4$. Even at $\Delta=0$ it is $1/4$, because the electron is on either end of the bond.

The full model also couples hybrids on one atom, by $(E_s-E_p)/4$ since $\mathbf d_m\cdot\mathbf d_n=-1/3$, and hybrids of different bonds. The true functions therefore have tails.

### A starting gauge

Let $V(\mathbf k)$ hold the four valence eigenvectors as columns. Take as trial functions $g_n(\mathbf k)=(h_A,\;e^{-i\mathbf k\cdot\mathbf R_n}h_C)/\sqrt2$, form $A=V^\dagger g$, decompose $A=YsZ^\dagger$, and use the columns $v_n$ of $VYZ^\dagger$. If the eigenvectors are changed by a unitary, $V\to VW$, then $A\to W^\dagger A$ and $Y\to W^\dagger Y$, so $VYZ^\dagger$ does not change: arbitrary eigenvector phases drop out. This needs nonzero singular values; the smallest on the $10^3$ mesh is 0.94 for silicon and 0.92 for GaAs. The Wannier function in the home cell has amplitudes $w_n(\mathbf L)=N^{-1}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf L}v_n(\mathbf k)$.

### What "diagonal spread" means

The total spread is $\Omega=\sum_n(\langle x^2\rangle_n-|\mathbf r_n|^2)$, with $\mathbf r_n=\langle\mathbf0n|\mathbf x|\mathbf0n\rangle$. Insert $1=P+Q$ between the two factors of $\mathbf x$ in $x^2$, where $P=\sum|\mathbf Rm\rangle\langle\mathbf Rm|$ projects on the valence bands:

$$\Omega=\underbrace{\sum_n\langle\mathbf0n|\mathbf x\cdot Q\mathbf x|\mathbf0n\rangle}_{\Omega_I}+\underbrace{\sum_{m\ne n}\sum_{\mathbf R}|\langle\mathbf Rm|\mathbf x|\mathbf0n\rangle|^2}_{\Omega_{OD}}+\underbrace{\sum_n\sum_{\mathbf R\neq\mathbf0}|\langle\mathbf Rn|\mathbf x|\mathbf0n\rangle|^2}_{\Omega_D}.$$

The term $m=n$, $\mathbf R=\mathbf0$ has cancelled against $|\mathbf r_n|^2$. $\Omega_I$ is a trace per cell of $P\mathbf x\cdot Q\mathbf xP$ and does not depend on the gauge. The exercise refers to $\Omega_D$.

### Why it vanishes in silicon

With equal atoms, inversion about a bond midpoint $\mathbf c$ is a crystal symmetry. Suppose $w_n$ is real and is mapped by it to $\pm w_n$. Its translate $|\mathbf Rn\rangle$ then goes to $\pm|{-\mathbf R}n\rangle$, while $\mathbf x-\mathbf c$ changes sign, so

$$\langle\mathbf Rn|\mathbf x-\mathbf c|\mathbf0n\rangle=-\langle-\mathbf Rn|\mathbf x-\mathbf c|\mathbf0n\rangle .$$

Translate the right-hand matrix element by $\mathbf R$:

$$\langle-\mathbf Rn|\mathbf x-\mathbf c|\mathbf0n\rangle=\langle\mathbf0n|\mathbf x-\mathbf c-\mathbf R|\mathbf Rn\rangle=\langle\mathbf Rn|\mathbf x-\mathbf c|\mathbf0n\rangle^* .$$

For $\mathbf R\ne\mathbf0$ the constant $\mathbf R$ dropped out by orthogonality. For real functions the star has no effect, so the element equals minus itself and is zero. Hence $\Omega_D=0$. For $\mathbf R=\mathbf0$ the first relation gives $\mathbf r_n=\mathbf c$: the function is bond-centred.

The trial bonds have these symmetries: inversion sends $s\to s$, $\mathbf p\to-\mathbf p$ and exchanges the atoms, so $h_A\leftrightarrow h_C$. Projection and symmetric orthonormalization preserve them, and so does descent along the gradient of a symmetric functional. That the minimum itself is symmetric is a numerical finding, discussed below.

Both conditions matter. Multiply $v_n(\mathbf k)$ by $e^{i\varphi(\mathbf k)}$ with $\varphi=0.3\sin(\mathbf k\cdot\mathbf a_1)$, where $\mathbf a_1=\mathbf d_0-\mathbf d_1=(0,2,2)/\sqrt3$ is a lattice vector. Since $\varphi$ is odd, $w_n$ stays real, but it loses its inversion symmetry. As shown below, this costs the mean of $|\nabla\varphi|^2$, which is $\tfrac12(0.3)^2|\mathbf a_1|^2=0.045\times\tfrac83=0.12$ per function. The real-space sum gives $\Omega_D=0.48\,d^2$ for the four. An even phase, $\varphi=0.3\cos(\mathbf k\cdot\mathbf a_1)$, does the opposite. The new function is $\sum_{\mathbf R}c_{\mathbf R}|\mathbf Rn\rangle$ with $c_{\mathbf R}=c_{-\mathbf R}$, so inversion still maps it to $\pm$ itself. The $c_{\mathbf R}$ are complex, so the function is no longer real, and the mean of $|\nabla\varphi|^2$ is again $0.12$ per function.

### The spread on a mesh of k points

Define

$$M_{mn}(\mathbf k,\mathbf b)=\sum_jv_{jm}^*(\mathbf k)\,e^{-i\mathbf b\cdot\boldsymbol\tau_j}\,v_{jn}(\mathbf k+\mathbf b).$$

Inserting the Fourier sums for $w_m(\mathbf L-\mathbf R)$ and $w_n(\mathbf L)$ gives

$$\langle\mathbf Rm|e^{-i\mathbf b\cdot\mathbf x}|\mathbf0n\rangle=\frac1N\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf R}M_{mn}(\mathbf k,\mathbf b).$$

By Parseval's theorem, $N^{-1}\sum_{\mathbf k}|M_{mn}|^2=\sum_{\mathbf R}|\langle\mathbf Rm|e^{-i\mathbf b\cdot\mathbf x}|\mathbf0n\rangle|^2$. For $m\neq n$ the leading term is $\sum_{\mathbf R}|\mathbf b\cdot\langle\mathbf Rm|\mathbf x|\mathbf0n\rangle|^2$. The eight shortest mesh vectors satisfy $\sum_{\mathbf b}b_ib_j=\tfrac83b^2\delta_{ij}$, so the weight $w=3/(8b^2)$ turns the sum over $\mathbf b$ into a sum over Cartesian components:

$$\Omega_{OD}=\frac1N\sum_{\mathbf k\mathbf b}w\sum_{m\ne n}|M_{mn}|^2,\qquad \Omega_I=\frac1N\sum_{\mathbf k\mathbf b}w\Big(4-\sum_{mn}|M_{mn}|^2\Big).$$

The second formula holds because $e^{-i\mathbf b\cdot\mathbf x}|\mathbf0n\rangle$ has norm one, so what is missing from the valence space is its $Q$ part.

For the diagonal elements, invert the Fourier relation: $M_{nn}\simeq1-i\mathbf b\cdot\mathbf A_n(\mathbf k)$ with $\mathbf A_n=\sum_{\mathbf R}e^{-i\mathbf k\cdot\mathbf R}\langle\mathbf Rn|\mathbf x|\mathbf0n\rangle$. This is real, because the translation argument above makes the $\mathbf R$ and $-\mathbf R$ elements complex conjugates. Its mean over $\mathbf k$ is $\mathbf r_n$, and the mean of $|\mathbf A_n-\mathbf r_n|^2$ is the contribution of $n$ to $\Omega_D$. Hence

$$\mathbf r_n=-\frac1N\sum_{\mathbf k\mathbf b}w\,\mathbf b\,\mathrm{Im}\ln M_{nn},\qquad \Omega_D=\frac1N\sum_{\mathbf k\mathbf b}w\sum_nq_n^2,\qquad q_n=\mathrm{Im}\ln M_{nn}+\mathbf b\cdot\mathbf r_n .$$

A phase $e^{i\varphi}$ multiplies $M_{nn}$ by about $1+i\mathbf b\cdot\nabla\varphi$, so $\mathbf A_n\to\mathbf A_n-\nabla\varphi$. Starting from constant $\mathbf A_n$, this is the cost used above.

### The gradient

Change the gauge by $v\to v(1+dW)$ with $dW^\dagger=-dW$. Then

$$dM(\mathbf k,\mathbf b)=-dW(\mathbf k)M+M\,dW(\mathbf k+\mathbf b).$$

Because $M(\mathbf k,\mathbf b)=M(\mathbf k+\mathbf b,-\mathbf b)^\dagger$, relabelling $\mathbf k+\mathbf b\to\mathbf k$, $\mathbf b\to-\mathbf b$ shows that the second term contributes as much as the first. In the phase part two signs cancel: $q_n$ is odd under the relabelling, and complex conjugation reverses the imaginary part. So keep the first term and double it.

Since $\Omega_I+\Omega_{OD}=N^{-1}\sum w(4-\sum_n|M_{nn}|^2)$,

$$d(\Omega_I+\Omega_{OD})=\frac4N\sum_{\mathbf k\mathbf b}w\,\mathrm{Re}\,\mathrm{tr}(dW\,R),\qquad R_{mn}=M_{mn}M_{nn}^* .$$

In $\Omega_D$ the change of $\mathbf r_n$ drops out because $N^{-1}\sum_{\mathbf k\mathbf b}w\,\mathbf b\,q_n=-\mathbf r_n+\mathbf r_n=0$. With $d\,\mathrm{Im}\ln M_{nn}=\mathrm{Im}(dM_{nn}/M_{nn})$,

$$d\Omega_D=-\frac4N\sum_{\mathbf k\mathbf b}w\,\mathrm{Im}\,\mathrm{tr}(dW\,T),\qquad T_{mn}=\frac{M_{mn}}{M_{nn}}q_n .$$

Anti-Hermiticity gives $[\mathrm{tr}(dW\,R)]^*=-\mathrm{tr}(dW\,R^\dagger)$, and likewise for $T$. Therefore

$$d\Omega=\frac1N\sum_{\mathbf k}\mathrm{tr}(dW\,G),\qquad G=4\sum_{\mathbf b}w\left[\frac{R-R^\dagger}2-\frac{T+T^\dagger}{2i}\right].$$

$G$ is anti-Hermitian, so $dW=\epsilon G$ changes $\Omega$ by $-\epsilon N^{-1}\sum_{\mathbf k}\sum_{mn}|G_{mn}|^2$, a decrease. For faster convergence, Fourier transform $G$ to $\mathbf R$ and multiply each component by a positive factor even in $\mathbf R$; to first order this still lowers $\Omega$.

### Silicon

On a $10^3$ mesh the minimum has

$$\Omega=1.127\,(\Omega_I)+0.049\,(\Omega_{OD})+0\,(\Omega_D)=1.176\,d^2,$$

with $\Omega_D$ zero to numerical accuracy. The projected bonds were already within $0.001\,d^2$ of this. Summing the same functions directly in real space, in a larger box, gives $1.208\,d^2$; the $10^3$ formula is 2.6% below that value because it keeps only leading order in $b$.

So your nonzero spread is correct. Isolated bonds would give $4\times\tfrac14=1\,d^2$, and the excess comes from the tails. A fraction 0.975 of each function is on its own two atoms, each a distance $\tfrac12$ from the centre, and contributes $4\times0.975\times\tfrac14=0.975\,d^2$. The remaining 2.5% of the weight lies farther out and supplies about $0.23\,d^2$ of the real-space total.

### Why bonds, and not s and p functions on the anion

A constant unitary mixing of the four functions leaves the trace $\sum_n\langle x^2\rangle_n$ unchanged, so $\Omega$ is smallest when $\sum_n|\mathbf r_n|^2$ is largest. Take the s-like mixture $\tfrac12(w_0+w_1+w_2+w_3)$ and p-like ones such as $\tfrac12(w_0+w_1-w_2-w_3)$. The fourfold rotoinversion about the anion with axis $x$ exchanges the pairs $\{0,1\}$ and $\{2,3\}$, so it maps the latter function to minus itself. The anion is the one point it leaves fixed, so the centre is there. The same holds for the others with suitable axes.

All four $\mathbf r_n$ then vanish, and the spread rises by the former $\sum_n|\mathbf r_n|^2$. In silicon this is $4\times(1/2)^2=1$, taking $1.208$ to $2.208\,d^2$.

This comparison does not prove a global minimum. As a further test, on a $4^3$ mesh I started from three random constant mixtures in each case, and all returned to the spread found from the bonds.

### GaAs: where the displacement is

The threefold axis through each bond keeps its centre on the bond, so $\mathbf r_n=(\tfrac12-\delta)\mathbf d_n$ with one common $\delta$. Since $\sum_n\mathbf d_n=0$, the sum of the centres is zero for every $\delta$. The total Berry phase contains this sum alone, which is why you could not see the displacement there.

For $\Delta=2$ eV an isolated bond has $\alpha=2/\sqrt{5.67^2+2^2}=0.333$ and hence $\delta=0.166$. The full calculation gives

$$\delta=0.153,\qquad |\mathbf r_n|=0.347\,d,$$

measured from the anion. The real-space spread is $1.070\,d^2$, with $\Omega_D=1.3\times10^{-3}\,d^2$. The bond midpoint is no longer an inversion centre, so the first relation in the proof is lost and nothing forces $\Omega_D$ to vanish. Here the descent does real work on it: on the $10^3$ mesh $\Omega_D$ falls from $9.0\times10^{-3}$ to $1.4\times10^{-3}\,d^2$.

The direction of charge transfer follows from the band energy per cell $E(\Delta)$. With a gap, it is the minimum, over all choices of four occupied states per cell, of $\langle H_0\rangle-\Delta(W_A-W_C)$, where $W_A$ and $W_C$ are the total weights on anion and cation. A minimum of linear functions is concave, and its slope is $-(W_A-W_C)$. At $\Delta=0$ inversion makes the slope zero, so for $\Delta>0$ it cannot be positive: the anion excess is never negative.

Here the excess is 0.295 per function. If all weight were on the two bond atoms, $P_A-P_C=0.295$ would give $\delta=\tfrac12-P_C=0.147$. The remainder, $0.1527-0.1474\approx0.005$, comes from the tails, so the energy argument fixes the sign of the charge transfer but does not strictly prove the sign of $\delta$. The calculation supplies that: $\delta=0.079,\ 0.153,\ 0.272$ for $\Delta=1,2,4$ eV, and $-0.153$ for $\Delta=-2$ eV, where the roles of the atoms are exchanged.

As $\Delta\to\infty$ all weight goes to the anions and $\delta\to\tfrac12$. Then $\sum_n|\mathbf r_n|^2\to0$, and the advantage of bonds over s- and p-like functions, which is this sum, shrinks to zero. At finite $\Delta$ the bonds still have the lower spread as long as $\delta\neq\tfrac12$. Only in the limit itself, with this position operator, does every constant mixture have the same spread, so that the minimum is no longer unique.

### What depends on the position operator

Suppose you add an on-site dipole $\mu=\langle s|x|p_x\rangle$. A hybrid's centre then moves along its lobe by $2\cdot\tfrac12\cdot\tfrac{\sqrt3}2\mu=\tfrac{\sqrt3}2\mu$. An isolated bond acquires an extra shift toward the anion of $\tfrac{\sqrt3}2(P_C\mu_C-P_A\mu_A)$. With equal atoms this cancels, and the silicon proof survives because $\mathbf x-\mathbf c$ is still odd under inversion. In GaAs it changes $\delta$, and a large enough $\mu_A$ could even reverse its sign. The value 0.153 therefore belongs to this model, not to the real crystal.

The numerical check checks the gradient by finite differences and the mesh formulas against real-space sums.

## Table of computed values

```
Lengths in d (bond length), spreads in d^2, summed over 4 functions
Parameters (eV): es=-7, ep=0, ss=-2, sp=2.5, pps=4, ppp=-1
Hybrid coupling V2 = 5.6651 eV
Isolated-bond test: alpha = 0.3162, shift = 0.1581 d
--- SILICON CASE: Delta = 0.0 eV
band gap on 10^3 mesh = 3.634 eV
smallest projection singular value = 0.9382
projected, 10^3 mesh: Omega_I=1.12696 OD=0.05043 D=2.41e-28 total=1.17739 d^2
minimized, 10^3 mesh: Omega_I=1.12696 OD=0.04948 D=4.30e-16 total=1.17644 d^2
mesh total: 20^3 1.2001, extrapolated 1.2079 d^2
real-space total spread = 1.2083 d^2
real-space Omega_D = 4.43e-16 d^2, mesh extrapolated 4.43e-16 d^2
centre shift toward anion = 0.0000 d (6^3 minimization: 0.0000 d)
distance of centre from anion = 0.5000 d
weight on the two atoms of the bond = 0.9746
anion-minus-cation weight per function = 0.0000
4^3 mesh: reference 1.03652, random starts 1.03652 1.03652 1.03652 d^2
anion-centred mixtures: spread 2.2083 d^2, sum |r_n|^2 = 1.0000 d^2
phase twist 0.3 sin(k.a1): Omega_D = 0.4800 d^2, mean |grad phi|^2 sum = 0.4800 d^2
--- GaAs CASE: Delta = 2.0 eV
band gap on 10^3 mesh = 4.458 eV
smallest projection singular value = 0.9172
projected, 10^3 mesh: Omega_I=1.00458 OD=0.04147 D=9.03e-03 total=1.05507 d^2
minimized, 10^3 mesh: Omega_I=1.00458 OD=0.03944 D=1.42e-03 total=1.04543 d^2
mesh total: 20^3 1.0635, extrapolated 1.0695 d^2
real-space total spread = 1.0697 d^2
real-space Omega_D = 1.32e-03 d^2, mesh extrapolated 1.32e-03 d^2
centre shift toward anion = 0.1527 d (6^3 minimization: 0.1528 d)
distance of centre from anion = 0.3473 d
weight on the two atoms of the bond = 0.9783
anion-minus-cation weight per function = 0.2949
4^3 mesh: reference 0.93416, random starts 0.93416 0.93416 0.93416 d^2
anion-centred mixtures: spread 1.5520 d^2, sum |r_n|^2 = 0.4823 d^2
--- SWEEP (6^3 minimization, 12^3 real-space sums)
Delta=-2.0 eV: shift=-0.1528 d, alpha/2=-0.1665 d, excess/2=-0.1474
Delta=+1.0 eV: shift=+0.0791 d, alpha/2=+0.0869 d, excess/2=+0.0762
Delta=+2.0 eV: shift=+0.1528 d, alpha/2=+0.1665 d, excess/2=+0.1474
Delta=+4.0 eV: shift=+0.2720 d, alpha/2=+0.2884 d, excess/2=+0.2645
```
